# Channel noise at pinch-off with finite trap-to-channel charge coupling

## The decision: where does the noise integral stop?

To compute the low-frequency noise of a saturated transistor, one sums contributions from source to drain, and one must decide what electron density to assign to the drain end. If every trapped electron is assumed to remove one channel electron, and the electrons to move by drift alone, the answer depends on that choice without limit: each tenfold reduction of the drain density adds $\ln10=2.3$ to an integral whose finite value, in the example below, is 3.6. The question is whether a cutoff must be supplied by hand or is already contained in the electrostatics.

The device is a long n-channel silicon transistor of width $W$ and length $L$. The mobility $\mu$ is constant, the channel is gradual (fields along it are weak compared with those across the oxide), and the electrons form a thin Boltzmann sheet of density $N(x)$ per area. Spectra are one-sided, $f$ is in hertz, and $\phi=kT/q$ with $q>0$. The current $I$ is counted positive.

## Simple case: a uniform channel

At small drain voltage $N$ is the same everywhere. First I need the fluctuation of the trapped electron density $n_t$.

A trap with capture rate $c$ and emission rate $e$ has mean occupancy $p=c/(c+e)$ and relaxation time $\tau=1/(c+e)$. If it is filled at time zero, it is filled at time $t$ with probability $p+(1-p)e^{-t/\tau}$. Multiplying by the initial probability $p$ and subtracting $p^2$ gives the covariance $p(1-p)e^{-t/\tau}$, so its spectrum is
$$4\int_0^\infty p(1-p)e^{-t/\tau}\cos\omega t\,dt=\frac{4p(1-p)\tau}{1+\omega^2\tau^2},\qquad \omega=2\pi f .$$

Let the traps have density $N_T$ per volume and energy, uniform in both, and let tunnelling give $\tau=\tau_s(E)\,e^{z/\lambda}$ at depth $z$ in the oxide. Then $dz=\lambda\,d\tau/\tau$. If the range of $\tau$ extends far to both sides of $1/\omega$,
$$\int\frac{4\tau}{1+\omega^2\tau^2}\,\frac{\lambda\,d\tau}{\tau}=\frac{4\lambda}{\omega}\,\frac{\pi}{2}=\frac{\lambda}{f}.$$
The prefactor $\tau_s(E)$ has dropped out. For Fermi occupancy $p(1-p)=-kT\,dp/dE$, whose energy integral is $kT$. For $n_t$ averaged over an area $A$,
$$S_{n_t}=\frac{kT\,N_T\lambda}{fA}.\tag{1}$$
Here the trapped charge is treated as if it lay at the interface; the cost of this is estimated at the end.

If each trapped electron removes one channel electron, $\delta I/I=-\delta n_t/N$, and with $A=WL$
$$\frac{S_I}{I^2}=\frac{kT\,N_T\lambda}{fWL\,N^2}.\tag{2}$$

## First generalization: a graded channel, and the divergence

Now let $N$ fall from $N_0$ at the source to $N_L$ at the drain. I keep the one-for-one replacement and let the electrons move by drift alone. With $C$ the oxide capacitance per area and $n$ the slope factor (derived in the next section), the channel potential obeys $dV=-(q/nC)\,dN$. Introduce
$$N^*=\frac{nC\phi}{q},\qquad dV=-\frac{\phi}{N^*}\,dN .$$
From $I=W\mu qN\,dV/dx$,
$$dx=-\frac{W\mu q\phi}{I N^*}\,N\,dN .$$
If local contributions add with weight $1/N^2$, as (2) suggests, the noise contains
$$\int_0^L\frac{dx}{N^2}=\frac{W\mu q\phi}{IN^*}\int_{N_L}^{N_0}\frac{dN}{N}=\frac{W\mu q\phi}{IN^*}\ln\frac{N_0}{N_L}.\tag{3}$$
The current stays finite as $N_L\to0$, but the logarithm does not.

Two assumptions are suspect at the drain end. A nearly empty channel cannot supply one electron for each one trapped, and where the density is low and its gradient steep, diffusion cannot be dropped. They have to be examined separately.

## Charge balance: the coupling

Let $\psi$ be the surface potential, $V$ the electron quasi-Fermi potential ($0$ at the source, $V_D$ at the drain), and $Q_d(\psi)$ the magnitude of the depletion charge. The gate charge balances all negative charge below it:
$$C(V_G-V_{FB}-\psi)=q(N+n_t)+Q_d(\psi),\qquad N\propto e^{(\psi-V)/\phi}.$$
Here $V_G$ is the gate voltage and $V_{FB}$ the flat-band voltage without trapped charge. At fixed $V_G$, with $C_d=dQ_d/d\psi$ and $n=1+C_d/C$, the differential of the first relation is
$$-C\,d\psi=q(dN+dn_t)+C_d\,d\psi\quad\Rightarrow\quad d\psi=-\frac{\phi}{N^*}(dN+dn_t).$$
The second relation gives $\phi\,dN/N=d\psi-dV$. Eliminating $d\psi$,
$$dV=-\phi\left[\left(\frac1N+\frac1{N^*}\right)dN+\frac{dn_t}{N^*}\right].\tag{4}$$
At fixed $V$ the left side vanishes, and
$$\left.\frac{\partial N}{\partial n_t}\right|_V=-\frac{N}{N+N^*}.\tag{5}$$

The inversion layer has capacitance $C_i=qN/\phi$, so $N/N^*=C_i/(nC)$ and the coupling is $C_i/(C_i+C+C_d)$. The trapped electron's image charge is shared among channel, gate and depletion layer.

Limits: for $N\gg N^*$ the coupling tends to one, and (2) is recovered. For $N\ll N^*$ the relative change is $\delta N/N=-\delta n_t/N^*$, independent of $N$. This is the weak-inversion response: the trapped charge shifts $\psi$ by $-q\,\delta n_t/(nC)$, and the exponential turns the shift into a fixed relative change.

Equation (5) was tested by solving the nonlinear charge balance, with depletion charge proportional to $\sqrt\psi$, for $N/N^*=0.05$, 1 and 30. With $n$ taken at the local $\psi$, the agreement was within one part in $10^4$.

## How a local fluctuation moves the terminal current

In a graded channel a local change of $N$ also redistributes $V(x)$, so the weight must be derived. At low frequency $I$ is uniform along $x$, and
$$I=W\mu q\,N(V,n_t)\,V',\qquad V'=dV/dx .$$
This expression contains drift and diffusion, because $V$ is the quasi-Fermi potential. Let $\delta n_t(x)$ be averaged over the width. To first order,
$$\delta I=W\mu q\left[N\,\delta V'+V'\frac{\partial N}{\partial V}\delta V+V'\frac{\partial N}{\partial n_t}\delta n_t\right].$$
The unperturbed $n_t$ is taken as uniform, so $(\partial N/\partial V)V'=dN/dx$, and the first two terms combine into $d(N\delta V)/dx$. Integrate from $0$ to $L$. The terminal voltages are fixed, hence $\delta V=0$ at both ends and the total derivative contributes nothing:
$$L\,\delta I=W\mu q\int_0^L V'\frac{\partial N}{\partial n_t}\delta n_t\,dx .$$
Substituting $V'=I/(W\mu qN)$ and (5),
$$\frac{\delta I}{I}=-\frac1L\int_0^L\frac{\delta n_t(x)}{N(x)+N^*}\,dx .\tag{6}$$

This was tested on a nonlinear channel with $N_0/N^*=35.3$ in saturation. Smooth patches of trapped charge, of peak density $0.05N^*$, were centred at $x/L=0.3$, 0.8 and 0.99. The change in current agreed with (6) to within 0.2% each time.

Next, divide the channel into slices of length $\Delta x$. By (1), each has spectrum $kTN_T\lambda/(fW\Delta x)$, and each enters (6) with weight $(\Delta x/L)/(N+N^*)$. Traps in different slices are independent, so their spectra add with squared weights:
$$\frac{S_I}{I^2}=\frac{kTN_T\lambda}{fWL^2}\int_0^L\frac{dx}{(N+N^*)^2}.\tag{7}$$

The divergence is already gone. The integrand never exceeds $1/N^{*2}$ and the channel has finite length, so
$$\frac{S_I}{I^2}\le K,\qquad K=\frac{kTN_T\lambda}{fWL\,N^{*2}},$$
for any profile $N(x)$. Finding the value, rather than this bound, requires the profile.

## Diffusion and the finite result

With $n_t$ uniform, (4) gives
$$dV=-\phi\,\frac{N+N^*}{N\,N^*}\,dN .\tag{8}$$
The term $1/N^*$ in (4) is the drift part used earlier, and $1/N$ is diffusion. They are equal at $N=N^*$, the same density at which the coupling falls to one half. Inserting (8) in $I\,dx=W\mu qN\,dV$,
$$I\,dx=-\frac{W\mu q\phi}{N^*}(N+N^*)\,dN .\tag{9}$$
Set $u=1+N/N^*$, so that $N+N^*=N^*u$ and $dN=N^*du$. I treat $n$, and hence $N^*$, as constant along the channel. Integrating (9) over the whole length gives
$$I=\frac WL\,\mu qN^*\phi\,\frac{u_0^2-u_L^2}{2}.\tag{10}$$
The same substitution in the noise integral gives
$$\int_0^L\frac{dx}{(N+N^*)^2}=\frac{W\mu q\phi}{IN^*}\int_{u_L}^{u_0}\frac{du}{u}=\frac{W\mu q\phi}{IN^*}\ln\frac{u_0}{u_L}.$$
By (10), $W\mu q\phi/I=2L/[N^*(u_0^2-u_L^2)]$. Therefore
$$\boxed{\frac{S_I}{I^2}=K\,\frac{2\ln(u_0/u_L)}{u_0^2-u_L^2}}\tag{11}$$

**Small drain voltage.** Put $u_L=u_0-\epsilon$. The numerator is $2\epsilon/u_0$ and the denominator $2u_0\epsilon$ to leading order, so $S_I/I^2\to K/u_0^2$. This is (2) with $N$ replaced by $N_0+N^*$, as it should be.

**Pinch-off.** As $N_L\to0$, $u_L\to1$ and
$$\frac{S_I}{I^2}\to K\,\frac{2\ln u_0}{u_0^2-1}.\tag{12}$$

**Approach to pinch-off.** Integrating (8) along the channel gives, with $\nu=N/N^*$,
$$\frac{V_D}{\phi}=\nu_0-\nu_L+\ln\frac{\nu_0}{\nu_L}.\tag{13}$$
Once $\nu_L\ll1$, it falls exponentially with $V_D$, and $\ln u_L\approx\nu_L$ falls with it. With constant mobility, the noise settles to (12) instead of growing without limit.

## Which ingredient removes the divergence?

Write the noise as $S_I/I^2=KJ/i$, with $i=\int\nu\,dV/\phi$ and $J=\int r^2\nu^{-1}dV/\phi$. Here $r$ is the coupling, either 1 or $\nu/(1+\nu)$. Drift alone has $dV/\phi=-d\nu$; with diffusion, $dV/\phi=-(1+1/\nu)\,d\nu$. The four combinations are:

- Unit coupling, drift alone: $J=\ln(\nu_0/\nu_L)$.
- Unit coupling with diffusion: $J=\int(1/\nu+1/\nu^2)\,d\nu=\ln(\nu_0/\nu_L)+1/\nu_L-1/\nu_0$.
- Finite coupling, drift alone: $J=\int\nu\,d\nu/(1+\nu)^2=\ln(u_0/u_L)+1/u_0-1/u_L$.
- Finite coupling with diffusion: $J=\ln(u_0/u_L)$.

Diffusion without the coupling makes matters worse, turning a logarithm into $1/\nu_L$. At $\nu_L=0.001$ and $\nu_0=35.3$ the four values are 10.5, 1010, 2.62 and 3.59. The coupling is what removes the divergence; diffusion then fixes the value.

The third form is finite but inconsistent, since it keeps the coupling where $N\lesssim N^*$ and omits diffusion in the same place. At pinch-off its current factor is $i=\nu_0^2/2=623$, against $(u_0^2-1)/2=658$ in the full form. The noise ratio is $(2.62/623)/(3.59/658)=0.77$, so it is 23% too low relative to (12).

This also answers the opening question for someone who keeps the simple logarithm. It equals $\ln u_0$ if the integral is stopped at $\nu_L=\nu_0/u_0$, that is, at $N_L=N_0N^*/(N_0+N^*)$, just below $N^*$ in strong inversion. With the drift-only current factor, the noise then comes out about 6% above (12) for this $\nu_0$.

## Where the noise comes from

In saturation, the part of the channel between a point with value $u$ and the drain contributes the fraction $\ln u/\ln u_0$ of the noise. By (9), its length is
$$L-x=L\,\frac{u^2-1}{u_0^2-1}.\tag{14}$$
Half the noise lies beyond $u=\sqrt{u_0}$, where
$$L-x=L\,\frac{u_0-1}{u_0^2-1}=\frac{L}{u_0+1}.$$
The noise is thus concentrated near the drain even though its integral converges. The stronger the inversion at the source, the shorter the region that supplies half of it.

## The same noise referred to the gate

In the charge balance a gate-voltage change $\delta V_G$ acts like a uniform $\delta n_t=-C\,\delta V_G/q$. Equation (6) then gives the transconductance:
$$g_m=\frac{IC}{qL}\int_0^L\frac{dx}{N+N^*}=\frac WL\,\mu C\phi\,(u_0-u_L),$$
where (9) reduced the integral to $W\mu q\phi(u_0-u_L)/I$. Dividing (10) by $g_m$ gives $I/g_m=(qN^*/C)(u_0+u_L)/2$. Since $S_{V_G}=S_I/g_m^2$,
$$S_{V_G}=S_{V_{FB}}\,\frac{(u_0+u_L)\ln(u_0/u_L)}{2(u_0-u_L)},\qquad S_{V_{FB}}=\frac{q^2kTN_T\lambda}{fWLC^2}.\tag{15}$$
For $u_L\to u_0$ the factor tends to one: in a uniform channel the traps act as a fluctuating flat-band voltage. At pinch-off it becomes $(u_0+1)\ln u_0/[2(u_0-1)]$, which grows as $\tfrac12\ln u_0$ for strong inversion. An extraction of $N_T$ from saturation data that sets this factor to one overestimates $N_T$ by the same factor, within this model.

## Numbers for a long transistor

Take 7.5 nm of SiO2, $W=L=20$ µm, $T=300$ K, $N_0=3\times10^{12}$ cm$^{-2}$ and $V_D=1.5$ V. The acceptor doping of $10^{17}$ cm$^{-3}$ gives $n=1.144$ at the pinch-off surface potential. With $C=0.4604$ µF/cm² and $\phi=25.85$ mV,
$$N^*=\frac{1.144\times4.604\times10^{-7}\times0.02585}{1.602\times10^{-19}}=8.50\times10^{10}\ \text{cm}^{-2}.$$
Hence $\nu_0=35.3$, $u_0=36.3$ and $\ln u_0=3.59$. The coupling at the source is 0.97, so the source end is strongly inverted. From (13), $\nu_L\approx5\times10^{-9}$, so the model channel is pinched off. In a real device the limited carrier velocity keeps the drain density far higher; the last section shows how this limits the result.

For $\mu=400$ cm²/Vs, (10) gives
$$I=400\times1.602\times10^{-19}\times8.50\times10^{10}\times0.02585\times658=93\ \text{µA}.$$
With $N_T=10^{17}$ cm$^{-3}$eV$^{-1}$, $\lambda=0.1$ nm and $f=10$ Hz,
$$K=\frac{0.02585\times10^{17}\times10^{-8}}{10\times4\times10^{-6}\times(8.50\times10^{10})^2}=8.9\times10^{-11}\ \text{Hz}^{-1}.$$
Equation (12) then gives $S_I/I^2=8.9\times10^{-11}\times3.59/658=4.9\times10^{-13}$ Hz$^{-1}$, a current noise of 65 pA/√Hz.

At the same gate voltage and $N_0$, but small drain voltage, $S_I/I^2$ is smaller by a factor of 7.2. The gate-referred noise rises less, from 0.28 to 0.39 µV/√Hz, because (15) multiplies its spectrum by 1.90. Half the saturated noise comes from the last $20/37.3=0.54$ µm.

## What a real device changes

The oxide thickness and doping are in the range of older, thick-oxide silicon transistors; the length suits analogue rather than digital use. Mobility, trap density and $\lambda$ are rough typical values, and the noise scales directly with $N_T\lambda$. Apart from the drain region, discussed below, two effects can change the result substantially: mobility fluctuations and trap depth. If a filled trap also scatters carriers, $\delta\mu/\mu=-\alpha\mu\,\delta n_t$, and the weight $1/(N+N^*)$ gains the term $\alpha\mu$. This raises the saturated noise by 7% for $\alpha=10^{-16}$ V s and by 88% for $10^{-15}$ V s, both rough values. The added term is finite, so the divergence does not return. Trap depth acts the other way. With an interface time constant of roughly $10^{-10}$ s at the source, traps active at 10 Hz lie 1.9 nm deep there, and their effect on the channel is multiplied by $1-1.9/7.5=0.75$. At small drain voltage the noise spectrum is then multiplied by about 0.56. In saturation the reduction is slightly weaker, to about 0.6: capture slows as the electron density falls towards the drain, so the traps active at 10 Hz lie closer to the interface.

The gradual-channel assumption fails near the drain. The excess potential there decays towards the source over a length of about $\sqrt{\epsilon_{\rm Si}t_{ox}x_d/\epsilon_{ox}}=59$ nm, with $x_d$ the depletion depth at pinch-off. At $V_D=1.5$ V the surface potential at the drain exceeds its pinch-off value by about 0.6 V, or $23\phi$. It takes $\ln23\approx3$ such lengths, nearly 0.2 µm, for this excess to fall to $\phi$. By (14) the last 59 nm supply 22% of the calculated noise, and the last 0.2 µm supply 37%. The larger figure is the share resting on a doubtful description, not a computed error. Similarly, 8% comes from where the model's carrier velocity exceeds a rough saturation value of $v_s=10^7$ cm/s. At fixed $N_0$ both shares grow as $L$ is reduced, so (12) should not be carried over to short devices.

The 8% is again a share, not an error, because a velocity limit also changes the weight of each trap. Suppose the velocity is $\mu V'/(1+\mu V'/v_s)$. A uniform current then requires
$$V'=\frac{I}{W\mu q\,(N-N_v)},\qquad N_v=\frac{I}{qWv_s}.$$
Repeating the steps that led to (6) multiplies the local weight by $N/(N-N_v)$, apart from a constant factor. With $dx\propto(N-N_v)\,dV$ and (8), the noise integral becomes proportional to
$$\int_{N_L}^{N_0}\frac{N\,dN}{(N-N_v)(N+N^*)},$$
which again grows logarithmically, now as $N_L\to N_v$. The charge balance removes the divergence at an empty drain, but not this one. Near velocity saturation the gradual-channel description fails, and the drain region has to be solved in two dimensions. Equation (12) is therefore the result for constant mobility.

The following corrections are smaller here. At fixed $N_0$, the full one-dimensional Poisson charge lowers the noise by 1 to 2%, depending on how the electrons are separated from the depletion charge. Degeneracy, taken separately, lowers it by about 2% if all electrons are placed in the lowest subband, and by less than 1% when the higher subbands are populated as at 300 K. Quantum confinement matters more than either. It holds the electrons on average about 2.3 nm from the interface at the source, so the channel takes a smaller share of the trapped electron's image charge. A self-consistent effective-mass solution for the (100) subbands, with a hard wall at the oxide, lowers the noise at fixed $N_0$ by about 9% in total. Finally, (1) is an average. The channel holds about 100 active traps per factor $e$ in time constant, but the part that supplies half the noise holds about three. For randomly placed traps, the noise of a single device at a given frequency therefore scatters by roughly 10% about (12), which describes the mean over many devices. Fast interface traps are left out of $N^*$; a rough, high-side density of $10^{11}$ cm$^{-2}$eV$^{-1}$ would add a capacitance of about 3% of $nC$.

## Computed results

```
temperature 300 K, thermal voltage 25.85 mV
oxide thickness 7.5 nm, W = L = 20 um
acceptor doping 1.0e+17 cm^-3, intrinsic density 1e+10 cm^-3
source electron density N0 3.00e+12 cm^-2
mobility 400 cm2/Vs, drain voltage 1.50 V
trap density 1.0e+17 cm^-3 eV^-1, lam 0.10 nm
frequency 10 Hz, interface time constant 1e-10 s
depth of traps with omega*tau = 1: 1.89 nm
oxide capacitance 0.4604 uF/cm2
surface potential, source 0.993 V, pinch-off 1.887 V
slope factor n 1.1440
coupling density Nstar 8.499e+10 cm^-2
N0/Nstar 35.298, u0 36.298, ln u0 3.5918
coupling N/(N+Nstar) at source 0.9725
drain N/Nstar at this drain voltage 4.770e-09
drain current 92.69 uA
noise integrals; columns: N_L/Nstar, unit coupling drift only,
  unit coupling with diffusion, coupled drift only, coupled full
     10.0000      1.2612      1.3329      1.1305      1.1939
      1.0000      3.5638      4.5355      2.4262      2.8986
      0.1000      5.8664     15.8381      2.6149      3.4964
      0.0100      8.1690    108.1407      2.6193      3.5818
      0.0010     10.4716   1010.4432      2.6193      3.5908
coupled drift-only integral, limit 2.6193
prefactor K 8.947e-11 1/Hz
S_I/I^2 at this drain voltage 4.882e-13 1/Hz
S_I/I^2 pinch-off limit 4.882e-13 1/Hz
S_I/I^2 small drain voltage 6.791e-14 1/Hz
ratio pinch-off to small drain voltage 7.189
current noise 64.8 pA/sqrt(Hz)
flat-band noise 0.280 uV/sqrt(Hz)
S_VG/S_VFB in saturation 1.8976
gate-referred noise 0.385 uV/sqrt(Hz)
half the noise from the last 0.536 um of channel
neglected effects (noise ratio = with effect / without):
full Poisson charge: noise ratio 0.979
degeneracy: N0/(dos*kT) 0.731, noise ratio 0.982
mobility fluctuation, coefficient 1e-16 V s: noise ratio 1.069
mobility fluctuation, coefficient 1e-15 V s: noise ratio 1.880
two-dimensional drain length 59.3 nm, noise share 0.221
saturation velocity 1e+07 cm/s reached at N = 2.89e+10 cm^-2
noise share from beyond that point 0.082
interface traps 1e+11 cm^-2 eV^-1: C_it/(n C) 0.0304
oxide field at source 1.92 MV/cm
active traps per e-fold of time constant: 103.4 in the channel,
  2.77 in the part that gives half the noise
```
